# How Large Is the First Ripple of a Yukawa Atomic Row?: test program

```python
"""
Result under test: for a row of Yukawa atoms C*exp(-r/a)/r with spacing d,
the first cosine coefficient divided by the mean potential at distance rho is
    R = 2*K0(q*rho)/K0(rho/a),  q = sqrt(1/a^2 + g^2),  g = 2*pi/d,
and 2*(1+g^2 a^2)^(-1/4)*exp(-rho/L) <= R < 2 with L = d^2/(2*pi^2*a).
Thus R approaches 2, not 0, when a/d becomes small at fixed rho/d.
Lengths are in nm, energies in eV, angles in rad unless labelled otherwise.
C = Z1*Z2*e^2/(4*pi*eps0); u is the rms thermal displacement per axis.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0

YUKAWA = [(1.0, 1.0)]
MOLIERE = [(0.35, 0.3), (0.55, 1.2), (0.10, 6.0)]


def atom_potential(r, a, screening):
    """Potential of one atom divided by C."""
    return sum(w * np.exp(-b * r / a) for w, b in screening) / r


def direct_row(rho, a, d, screening=YUKAWA, samples=2048):
    """Mean and first cosine coefficient from an explicit sum over atoms."""
    z = np.arange(samples) * d / samples
    slowest = min(b for _, b in screening)
    reach = int(np.ceil(40 * a / (slowest * d))) + 2
    total = np.zeros(samples)
    for n in range(-reach, reach + 1):
        total += atom_potential(np.hypot(rho, z - n * d), a, screening)
    return total.mean(), 2 * np.mean(total * np.cos(2 * np.pi * z / d))


def row_formula(rho, a, d, screening=YUKAWA):
    """Mean and first cosine coefficient from Bessel functions."""
    g = 2 * np.pi / d
    mean = sum(w * k0(b * rho / a) for w, b in screening) * 2 / d
    first = sum(w * k0(rho * np.hypot(b / a, g))
                for w, b in screening) * 4 / d
    return mean, first


def ripple(rho, a, d, screening=YUKAWA):
    mean, first = row_formula(rho, a, d, screening)
    return first / mean


# Inputs: boron along <100> silicon; lattice constant and vibration are rough.
Z1, Z2 = 5, 14
d = 0.543
u = 0.0075
energy = 1.0e6
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
C = Z1 * Z2 * coulomb
firsov_factor = (9 * np.pi**2 / 128) ** (1 / 3)
a = firsov_factor * bohr / (np.sqrt(Z1) + np.sqrt(Z2)) ** (2 / 3)
g = 2 * np.pi / d
L = d**2 / (2 * np.pi**2 * a)
distances = [0.01, 0.03, 0.06, 0.10]

# Harmonics: explicit atoms against Bessel functions.
for screening in (YUKAWA, MOLIERE):
    for rho in distances:
        assert np.allclose(direct_row(rho, a, d, screening),
                           row_formula(rho, a, d, screening), rtol=1e-7)

# Bounds are tested on ratios obtained from explicit atom sums.
for a_over_d in (0.01, 0.03, 0.1, 0.3, 1.0):
    for rho_over_d in (0.02, 0.1, 0.25, 0.5):
        mean, first = direct_row(rho_over_d, a_over_d, 1.0)
        ratio = first / mean
        lower = (2 * (1 + (2 * np.pi * a_over_d)**2)**(-0.25)
                 * np.exp(-2 * np.pi**2 * a_over_d * rho_over_d))
        kappa = 1 / a_over_d
        upper = 2 * np.exp(-(np.hypot(kappa, 2 * np.pi) - kappa)
                           * rho_over_d)
        assert lower - 1e-8 <= ratio <= upper + 1e-8
        assert ratio < 2

table_a = [0.003, 0.01, 0.03, 0.1, 0.3, 1.0]
table_R = []
for value in table_a:
    mean, first = direct_row(0.25, value, 1.0)
    table_R.append(first / mean)
assert np.all(np.diff(table_R) < 0)
assert 2 - table_R[0] < 0.05


# Thermal averages of the mean and first harmonic.
def thermal_integral(rho, wave):
    """Bessel K0 with the short-time part removed by thermal motion."""
    q2 = 1 / a**2 + wave**2

    def integrand(y):
        return 0.5 * np.exp(-q2 * np.exp(y) - rho**2 * np.exp(-y) / 4)
    return quad(integrand, np.log(u**2 / 2), np.log(100 * a**2),
                epsabs=1e-13, epsrel=1e-10, limit=200)[0]


def thermal_ripple(rho):
    return 2 * thermal_integral(rho, g) / thermal_integral(rho, 0.0)


nodes, weights = np.polynomial.legendre.leggauss(500)
source_r = 0.3 * (nodes + 1)
source_w = 0.3 * weights
z_line = np.linspace(-0.4, 0.4, 2001)
for rho in (0.01, 0.03):
    r = np.hypot(rho, z_line)[:, None]
    kernel = (np.exp(-(r - source_r)**2 / (2 * u**2))
              - np.exp(-(r + source_r)**2 / (2 * u**2)))
    smeared = (kernel * np.exp(-source_r / a)) @ source_w
    smeared /= r[:, 0] * u * np.sqrt(2 * np.pi)
    for wave in (0.0, g):
        direct = np.sum(smeared * np.cos(wave * z_line)) * (
            z_line[1] - z_line[0])
        formula = 2 * np.exp(u**2 / (2 * a**2)) * thermal_integral(rho, wave)
        assert np.isclose(direct, formula, rtol=1e-5)
assert abs(thermal_ripple(0.06) / ripple(0.06, a, d) - 1) < 0.01

# Diamond lattice: eight atoms per cubic cell, beam along a cube edge.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25]) * d
cells = np.arange(-2, 3) * d
shifts = np.array([[x, y] for x in cells for y in cells])
row_xy = (basis[:, None, :2] + shifts[None, :, :]).reshape(-1, 2)
row_z = np.repeat(basis[:, 2], len(shifts))


def crystal_ripple(x, screening):
    """Magnitude of first harmonic over mean at the point (x, 0)."""
    rho = np.hypot(row_xy[:, 0] - x, row_xy[:, 1])
    mean, first = row_formula(rho, a, d, screening)
    return abs(np.sum(first * np.exp(-1j * g * row_z))) / np.sum(mean)


def crystal_direct(x, screening):
    """The same ratio from explicit atoms sampled along the beam."""
    z = np.arange(512) * d / 512
    rho = np.hypot(row_xy[:, 0] - x, row_xy[:, 1])
    total = np.zeros_like(z)
    for shift in np.arange(-3, 4) * d:
        r = np.hypot(rho[:, None], z - row_z[:, None] - shift)
        total += atom_potential(r, a, screening).sum(axis=0)
    return abs(2 * np.mean(total * np.exp(-1j * g * z))) / total.mean()


for screening in (YUKAWA, MOLIERE):
    assert np.isclose(crystal_ripple(0.06, screening),
                      crystal_direct(0.06, screening), rtol=1e-5)
    assert crystal_direct(d / 4, screening) < 1e-5


# Transverse trajectories at fixed forward speed, many starting phases.
def trajectories(angle, step, start=0.12, phases=24):
    """Relative transverse kinetic-energy change and closest row distance."""
    offset = (np.arange(phases) + 0.37) * d / phases
    x = np.full(phases, start)
    slope = np.full(phases, -angle)
    closest = x.copy()
    count = int(np.ceil(2 * start / angle / step))
    for n in range(count):
        x += 0.5 * step * slope
        z = (n + 0.5) * step + offset
        z = (z + d / 2) % d - d / 2
        r = np.sqrt(x * x + z * z)
        force = C * x * np.exp(-r / a) * (1 / r**3 + 1 / (a * r**2))
        slope += step * force / (2 * energy)
        x += 0.5 * step * slope
        closest = np.minimum(closest, np.abs(x))
    return (slope / angle)**2 - 1, closest, count * step


shallow, steep = np.radians(0.3), np.radians(1.5)
change_shallow, closest, path = trajectories(shallow, 0.002)
change_steep, _, _ = trajectories(steep, 0.0005)
transverse_energy = energy * shallow**2


def turning_balance(rho):
    return (2 * C / d * (k0(rho / a) - k0(0.12 / a)) - transverse_energy)


turning = brentq(turning_balance, 0.001, 0.119)
assert np.max(np.abs(closest / turning - 1)) < 0.02
assert np.max(np.abs(change_shallow)) < 0.02
assert np.max(np.abs(change_steep)) > 0.2

# Sizes of energy exchange and electronic loss on the shallow path.
peak_exchange = C * np.exp(-turning / a) / turning / energy
boron_mass = 11.0 * const.atomic_mass
speed = np.sqrt(2 * energy * const.e / boron_mass)
speed_ratio = speed / (const.alpha * const.c)
charge_factor = Z1**(7 / 6) * Z2 / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
stopping = (8 * np.pi * coulomb * bohr * (8 / d**3)
            * charge_factor * speed_ratio)

print(f"Row spacing d (rough input): {d:.3f} nm")
print(f"Ion energy: {energy / 1e6:.1f} MeV; charges Z1={Z1}, Z2={Z2}")
print(f"Firsov screening length a: {a:.5f} nm; a/d = {a / d:.4f}")
print(f"g*a = {g * a:.4f}; ripple decay length L = {L:.3f} nm")
print(f"L/d = {L / d:.3f}; potential scale 2C/d = {2 * C / d:.1f} eV")
print(f"Row to channel centre: {d / 4:.4f} nm")
print("Isolated static Yukawa row:")
for rho in distances:
    mean, first = row_formula(rho, a, d)
    bound = 2 * (1 + (g * a)**2)**(-0.25) * np.exp(-rho / L)
    print(f" rho={rho:.2f} nm: U0={C * mean:.4g} eV, "
          f"U1={C * first:.4g} eV, R={first / mean:.4f}, "
          f"lower bound={bound:.4f}")
rho = 0.03
mean = direct_row(rho, a, d)[0]
beside = sum(atom_potential(np.hypot(rho, n * d), a, YUKAWA)
             for n in range(-5, 6))
midway = sum(atom_potential(np.hypot(rho, (n + .5) * d), a, YUKAWA)
             for n in range(-6, 6))
print(f"At rho=0.03 nm, potential beside atom / mean: {beside / mean:.3f}")
print(f"At rho=0.03 nm, potential midway / mean: {midway / mean:.3e}")
print("Ripple at rho=d/4 for different screening lengths:")
for value, result in zip(table_a, table_R):
    print(f" a/d={value:.3f}: R={result:.4f}")
print(f"Thermal rms displacement per axis (rough input): {u:.4f} nm")
print(f"Thermal R on the row axis: {thermal_ripple(0.0):.4f}")
print("Neglected effects on R:")
for rho in distances:
    print(f" rho={rho:.2f} nm: thermal={thermal_ripple(rho):.4f}, "
          f"Moliere row={ripple(rho, a, d, MOLIERE):.4f}, "
          f"Yukawa crystal={crystal_ripple(rho, YUKAWA):.4f}, "
          f"Moliere crystal={crystal_ripple(rho, MOLIERE):.4f}")
print(f"Moliere crystal R at channel centre: "
      f"{crystal_ripple(d / 4, MOLIERE):.1e}")
print(f"Shallow angle: {np.degrees(shallow):.1f} deg; "
      f"transverse energy: {transverse_energy:.2f} eV")
print(f"Continuum turning distance: {turning:.5f} nm; "
      f"R there: {ripple(turning, a, d):.4f}")
print(f"Discrete-row closest distances: {closest.min():.5f} to "
      f"{closest.max():.5f} nm over {len(closest)} phases")
print(f"Largest shallow transverse kinetic-energy change: "
      f"{100 * np.max(np.abs(change_shallow)):.3f} %")
print(f"Steep angle: {np.degrees(steep):.1f} deg; "
      f"transverse energy: {energy * steep**2:.1f} eV")
print(f"Steep phases changed by more than 10 %: "
      f"{np.count_nonzero(np.abs(change_steep) > 0.1)} "
      f"of {len(change_steep)}")
print(f"Peak potential / ion energy at turning: {peak_exchange:.2e}")
print(f"Lindhard-Scharff electronic loss: {stopping:.0f} eV/nm")
print(f"Shallow path: {path:.1f} nm; electronic loss / ion energy: "
      f"{100 * stopping * path / energy:.2f} %")
print("all assertions hold")
```

Printed output:

```
Row spacing d (rough input): 0.543 nm
Ion energy: 1.0 MeV; charges Z1=5, Z2=14
Firsov screening length a: 0.01422 nm; a/d = 0.0262
g*a = 0.1646; ripple decay length L = 1.050 nm
L/d = 1.934; potential scale 2C/d = 371.3 eV
Row to channel centre: 0.1358 nm
Isolated static Yukawa row:
 rho=0.01 nm: U0=244 eV, U1=480.8 eV, R=1.9703, lower bound=1.9679
 rho=0.03 nm: U0=37 eV, U1=71.5 eV, R=1.9322, lower bound=1.9307
 rho=0.06 nm: U0=3.248 eV, U1=6.098 eV, R=1.8777, lower bound=1.8764
 rho=0.10 nm: U0=0.1527 eV, U1=0.276 eV, R=1.8078, lower bound=1.8062
At rho=0.03 nm, potential beside atom / mean: 11.018
At rho=0.03 nm, potential midway / mean: 9.116e-08
Ripple at rho=d/4 for different screening lengths:
 a/d=0.003: R=1.9704
 a/d=0.010: R=1.9019
 a/d=0.030: R=1.7124
 a/d=0.100: R=1.1773
 a/d=0.300: R=0.5581
 a/d=1.000: R=0.2468
Thermal rms displacement per axis (rough input): 0.0075 nm
Thermal R on the row axis: 1.9697
Neglected effects on R:
 rho=0.01 nm: thermal=1.9646, Moliere row=1.8941, Yukawa crystal=1.9702, Moliere crystal=1.8551
 rho=0.03 nm: thermal=1.9322, Moliere row=1.7574, Yukawa crystal=1.9321, Moliere crystal=1.6418
 rho=0.06 nm: thermal=1.8777, Moliere row=1.5852, Yukawa crystal=1.8747, Moliere crystal=1.2621
 rho=0.10 nm: thermal=1.8078, Moliere row=1.4001, Yukawa crystal=1.6294, Moliere crystal=0.6038
Moliere crystal R at channel centre: 7.0e-14
Shallow angle: 0.3 deg; transverse energy: 27.42 eV
Continuum turning distance: 0.03352 nm; R there: 1.9257
Discrete-row closest distances: 0.03351 to 0.03354 nm over 24 phases
Largest shallow transverse kinetic-energy change: 0.123 %
Steep angle: 1.5 deg; transverse energy: 685.4 eV
Steep phases changed by more than 10 %: 22 of 24
Peak potential / ion energy at turning: 2.85e-04
Lindhard-Scharff electronic loss: 650 eV/nm
Shallow path: 45.8 nm; electronic loss / ion energy: 2.98 %
all assertions hold
```
